# Real-Time TDDFT or Casida: Run Length, Step Count and Crossover: a program that tests the result

```python
"""
Result under test: real-time TDDFT resolves two lines of nearly equal
strength dE apart after T = h/dE (cubic window), needs
  N = max[(2 pi Ec/dE)^(6/5)/(144 eta)^(1/5), 2 pi Etop/(2 sqrt2 dE)]
RK4 steps, and undercuts iterative Casida beyond n* = 4 D N / k roots.
Ec: upper edge of the spectrum; eta: accepted amplitude loss at Ec;
Etop: highest Casida root of the basis; D: kick directions;
k: Casida matrix-vector products per root (one product = one Fock build).
System: H4 chain, exchange-only LDA. Internal units: atomic units.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, dft, ao2mo

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
TIME_FS = sc.physical_constants["atomic unit of time"][0] * 1e15

resolution_ev, edge_ev, loss, directions = 0.1, 20.0, 0.1, 3
spacing_angstrom = 1.0
dE = resolution_ev / HARTREE_EV
Ec = edge_ev / HARTREE_EV


# ---------- line shape and propagation time ----------
def window(s):
    return 1 - 3 * s**2 + 2 * s**3


def line_shape(x):
    return (12 * (1 - math.cos(x)) - 6 * x * math.sin(x)) / x**4


def line_shape_quad(x):
    return quad(lambda s: window(s) * math.cos(x * s), 0, 1)[0]


for x in (0.7, 3.0, 5.5, 11.0):
    assert abs(line_shape(x) - line_shape_quad(x)) < 1e-9
first_zero = brentq(line_shape_quad, 4.0, 7.5)
assert abs(first_zero - 2 * math.pi) < 1e-7
half_width = brentq(lambda x: line_shape_quad(x) - 0.25, 1.0, 5.0)
fwhm_factor = 2 * half_width
merge_factor = 2 * brentq(
    lambda x: quad(lambda s: window(s) * s * s * math.cos(x * s), 0, 1)[0],
    1.0, 4.0)
T = 2 * math.pi / dE


def count_peaks(duration, use_window=True):
    """Maxima in the spectrum of two equal lines at 10 eV and 10 eV + dE."""
    t = np.linspace(0, duration, 4001)
    e1 = 10.0 / HARTREE_EV
    signal = np.sin(e1 * t) + np.sin((e1 + dE) * t)
    if use_window:
        signal = signal * window(t / duration)
    signal[-1] *= 0.5
    omega = np.linspace(e1 - dE / 2, e1 + 1.5 * dE, 401)
    s = np.sin(np.outer(omega, t)) @ signal
    return int(np.sum((s[1:-1] > s[:-2]) & (s[1:-1] > s[2:])))


peaks_at_T = count_peaks(T)
peaks_short = count_peaks(0.9 * merge_factor / dE)
peaks_bare = count_peaks(math.pi / dE, use_window=False)
assert peaks_at_T == 2 and peaks_short == 1 and peaks_bare == 1


# ---------- ground state and Casida matrix ----------
def chain(basis, grid_level):
    atoms = [("H", (0, 0, (i - 1.5) * spacing_angstrom)) for i in range(4)]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    eri = mol.intor("int2e", aosym="s8")
    mf = dft.RKS(mol)
    mf.xc = "lda,"
    mf.grids.level = grid_level
    mf._eri = eri
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-6
    mf.kernel()
    assert mf.converged
    C, eps = mf.mo_coeff, mf.mo_energy
    phi = dft.numint.eval_ao(mol, mf.grids.coords) @ C
    weight = mf.grids.weights
    rho = 2 * np.sum(phi[:, :2]**2, axis=1)
    keep = (rho > 1e-9) & (weight != 0)
    phi, weight, rho = phi[keep], weight[keep], rho[keep]
    occ, vir = C[:, :2], C[:, 2:]
    gap = (eps[None, 2:] - eps[:2, None]).ravel()
    K = ao2mo.general(eri, (occ, vir, occ, vir), compact=False)
    K = K.reshape(len(gap), len(gap))
    pair = (phi[:, :2, None] * phi[:, None, 2:]).reshape(len(rho), -1)
    f_x = -np.cbrt(3 * rho / np.pi) / (3 * rho)
    K = K + pair.T @ (pair * (weight * f_x)[:, None])
    root = np.sqrt(gap)
    casida = np.diag(gap**2) + 4 * root[:, None] * K * root[None, :]
    casida = (casida + casida.T) / 2
    return dict(mol=mol, mf=mf, eri=eri, C=C, phi=phi, weight=weight,
                gap=gap, casida=casida)


small = chain("6-31g", 0)
omega2, vectors = np.linalg.eigh(small["casida"])
assert omega2[0] > 0
omega = np.sqrt(omega2)
C = small["C"]
Z = C.T @ small["mol"].intor("int1e_r")[2] @ C
z_ov = Z[:2, 2:].ravel()
strength = 2 * (math.sqrt(2) * (z_ov * np.sqrt(small["gap"])) @ vectors)**2


# ---------- step count ----------
def steps_needed(top):
    by_loss = (2 * math.pi * Ec / dE)**1.2 / (144 * loss)**0.2
    by_stability = 2 * math.pi * top / (2 * math.sqrt(2) * dE)
    return by_loss, by_stability, math.ceil(max(by_loss, by_stability))


def rk4_factor(z):
    x = 1j * z
    return 1 + x + x**2 / 2 + x**3 / 6 + x**4 / 24


n_loss, n_stab, N = steps_needed(omega[-1])
dt = T / N
z_edge = Ec * dt
factor = rk4_factor(z_edge)
true_loss = 1 - abs(factor)**N
shift_ev = (z_edge - np.angle(factor)) / dt * HARTREE_EV
shift_formula_ev = edge_ev * z_edge**4 / 120
if n_loss > n_stab:
    assert abs(-N * math.log(abs(factor)) / loss - 1) < 0.05
# next order of the series is about 0.36 z^2 of the leading one
assert abs(shift_ev / shift_formula_ev - 1) < 0.5 * z_edge**2 + 0.01
assert shift_ev < resolution_ev

# ---------- real-time TDDFT in the orbital basis ----------
n_orb = C.shape[1]
rows, cols = np.triu_indices(n_orb)
unpack = np.zeros((n_orb, n_orb), dtype=int)
unpack[rows, cols] = unpack[cols, rows] = np.arange(len(rows))
multiplicity = np.where(rows == cols, 1.0, 2.0)
h_core = C.T @ small["mf"].get_hcore() @ C
eri_mo = ao2mo.general(small["eri"], (C, C, C, C), compact=False)
eri_mo = eri_mo.reshape((n_orb,) * 4)
coulomb = np.ascontiguousarray(
    eri_mo[rows, cols][:, rows, cols] * multiplicity[None, :])
grid_pairs = np.ascontiguousarray(
    small["phi"][:, rows] * small["phi"][:, cols])
grid_weight = small["weight"]
P0 = np.diag([1.0, 1.0] + [0.0] * (n_orb - 2)).astype(complex)
builds = 0


def fock(P):
    global builds
    builds += 1
    d = 2 * P.real[rows, cols]
    rho = grid_pairs @ (d * multiplicity)
    v_x = -np.cbrt(3 * rho / np.pi)
    packed = coulomb @ d + (grid_weight * v_x) @ grid_pairs
    return h_core + packed[unpack]


def velocity(P):
    FP = fock(P) @ P
    return -1j * (FP - FP.conj().T)


F0 = fock(P0)
assert np.abs(F0[:2, 2:]).max() < 1e-5
kick = 1e-3
z_val, z_vec = np.linalg.eigh(Z)
U = (z_vec * np.exp(1j * kick * z_val)) @ z_vec.T
P_kicked = U @ P0 @ U.conj().T


def propagate(step, count):
    """Dipole signal and largest growth of |P - P0|; stops at growth 100."""
    P = P_kicked.copy()
    start = np.linalg.norm(P - P0)
    signal, growth = [2 * np.sum(Z * (P - P0).real)], 1.0
    for _ in range(count):
        k1 = velocity(P)
        k2 = velocity(P + step / 2 * k1)
        k3 = velocity(P + step / 2 * k2)
        k4 = velocity(P + step * k3)
        P = P + step / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        signal.append(2 * np.sum(Z * (P - P0).real))
        growth = max(growth, np.linalg.norm(P - P0) / start)
        if growth > 100:
            break
    return np.array(signal), growth


step_limit = 2 * math.sqrt(2) / omega[-1]
growth_below = propagate(0.95 * step_limit, 300)[1]
growth_above = propagate(1.05 * step_limit, 300)[1]
assert growth_below < 10 and growth_above > 100

builds = 0
signal, _ = propagate(dt, N)
builds_run = builds
index = np.arange(N + 1)
predicted = np.zeros(N + 1)
for w, f in zip(omega, strength):
    predicted += kick * f / w * np.imag(rk4_factor(w * dt)**index)
signal_error = np.abs(signal - predicted).max() / np.abs(predicted).max()
assert signal_error < 0.02

bright = int(np.argmax(np.where(omega < Ec, strength, 0)))
bright_ev = omega[bright] * HARTREE_EV
energy = bright_ev + np.linspace(-0.3, 0.3, 1201)
t = index * dt
spectrum = np.sin(np.outer(energy / HARTREE_EV, t)) @ (signal * window(t / T))
top = int(np.argmax(spectrum))
peak_ev = energy[top]
left = right = top
while spectrum[left] > spectrum[top] / 2:
    left -= 1
while spectrum[right] > spectrum[top] / 2:
    right += 1
width_ev = (right - left - 1) * (energy[1] - energy[0])
width_formula_ev = fwhm_factor / T * HARTREE_EV
assert abs(peak_ev - bright_ev) < 0.1 * resolution_ev
assert abs(width_ev / width_formula_ev - 1) < 0.05


# ---------- products per root of an iterative Casida solver ----------
def davidson(A, n, tol=1e-4):
    diag = np.diag(A)
    V = np.eye(len(A))[:, np.argsort(diag)[:n + 10]]
    AV = A @ V
    while True:
        val, vec = np.linalg.eigh(V.T @ AV)
        val, vec = val[:n], vec[:, :n]
        residual = AV @ vec - (V @ vec) * val
        bad = np.linalg.norm(residual, axis=0) > tol
        if not bad.any():
            return val, V.shape[1]
        denom = val[bad][None, :] - diag[:, None]
        denom = np.where(np.abs(denom) < 1e-3, 1e-3, denom)
        new = residual[:, bad] / denom
        for _ in range(2):
            new = new - V @ (V.T @ new)
            new = new / np.linalg.norm(new, axis=0)
        u, s, _ = np.linalg.svd(new, full_matrices=False)
        new = u[:, s > 1e-3]
        V = np.hstack([V, new])
        AV = np.hstack([AV, A @ new])


large = chain("aug-cc-pvtz", 1)
reference = np.linalg.eigvalsh(large["casida"])
assert reference[0] > 0
root_counts, products = (10, 20, 30), []
davidson_error = 0.0
for n in root_counts:
    val, used = davidson(large["casida"], n)
    error = np.abs(np.sqrt(val) - np.sqrt(reference[:n])).max() * HARTREE_EV
    davidson_error = max(davidson_error, error)
    products.append(used)
assert davidson_error < 0.1 * resolution_ev
per_root = [p / n for p, n in zip(products, root_counts)]
assert max(per_root) / min(per_root) < 2
k = per_root[-1]

top_large = math.sqrt(reference[-1])
_, n_stab_large, N_large = steps_needed(top_large)
cost, cost_large = 4 * directions * N, 4 * directions * N_large
pairs, pairs_large = len(small["gap"]), len(large["gap"])
units = math.floor(math.sqrt(cost / pairs)) + 1

print(f"Resolution dE = {resolution_ev} eV, upper edge Ec = {edge_ev} eV")
print(f"Accepted loss eta = {loss}, kick directions D = {directions}")
print(f"H-H spacing = {spacing_angstrom} angstrom")
print(f"First zero of line shape, x = {first_zero:.5f}")
print(f"FWHM of line shape, x = {fwhm_factor:.3f}")
print(f"Merging threshold of two equal lines, x = {merge_factor:.3f}")
print(f"Midpoint sum 2L(pi) = {2 * line_shape(math.pi):.4f}, L(0) = "
      f"{line_shape_quad(0.0):.4f}")
print(f"Propagation time T = {T * TIME_FS:.2f} fs")
print(f"Peaks seen at T: {peaks_at_T}")
print(f"Peaks seen at 0.9 of merging time: {peaks_short}")
print(f"Peaks seen without window at T/2: {peaks_bare}")
print("--- 6-31G, step count ---")
print(f"Highest Casida root = {omega[-1] * HARTREE_EV:.2f} eV")
print(f"Steps by loss = {n_loss:.1f}, by stability = {n_stab:.1f}")
print(f"Steps N = {N}, time step = {dt * TIME_FS * 1000:.2f} as")
print(f"z at Ec = {z_edge:.4f}")
print(f"Amplitude loss at Ec = {100 * true_loss:.2f} %")
print(f"Red shift at Ec = {shift_ev * 1000:.2f} meV (leading formula "
      f"{shift_formula_ev * 1000:.2f} meV)")
print(f"Stability limit of step = {step_limit * TIME_FS * 1000:.2f} as")
print(f"Growth of |P-P0| at 0.95 of limit = {growth_below:.2f}")
print(f"Growth at 1.05 of limit (run stopped) = {growth_above:.0f}")
print("--- 6-31G, real-time run, kick along chain ---")
print(f"Fock builds counted = {builds_run}")
print(f"Largest signal error / largest signal = {signal_error:.1e}")
print(f"Strongest line: Casida {bright_ev:.3f} eV, real time "
      f"{peak_ev:.3f} eV")
print(f"Line width: real time {width_ev:.4f} eV, formula "
      f"{width_formula_ev:.4f} eV")
print("--- aug-cc-pVTZ, Davidson products ---")
for n, p, r in zip(root_counts, products, per_root):
    print(f"{n} roots: {p} products, {r:.2f} per root")
print(f"Largest Davidson root error = {davidson_error * 1000:.3f} meV")
print("--- crossover ---")
print(f"k used = {k:.2f} products per root")
print(f"6-31G: builds 4DN = {cost}, crossover n* = {cost / k:.0f} roots")
print(f"6-31G: occupied-virtual pairs of H4 = {pairs}")
print(f"H4 units needed for pairs > builds = {units}")
print(f"aug-cc-pVTZ: highest root = {top_large * HARTREE_EV:.1f} eV")
print(f"aug-cc-pVTZ: steps by stability = {n_stab_large:.1f}, "
      f"N = {N_large}")
print(f"aug-cc-pVTZ: builds = {cost_large}, n* = {cost_large / k:.0f} roots")
print(f"aug-cc-pVTZ: occupied-virtual pairs of H4 = {pairs_large}")
print("OK")
```

It prints:

```
Resolution dE = 0.1 eV, upper edge Ec = 20.0 eV
Accepted loss eta = 0.1, kick directions D = 3
H-H spacing = 1.0 angstrom
First zero of line shape, x = 6.28319
FWHM of line shape, x = 6.223
Merging threshold of two equal lines, x = 5.852
Midpoint sum 2L(pi) = 0.4928, L(0) = 0.5000
Propagation time T = 41.36 fs
Peaks seen at T: 2
Peaks seen at 0.9 of merging time: 1
Peaks seen without window at T/2: 1
--- 6-31G, step count ---
Highest Casida root = 42.15 eV
Steps by loss = 3071.7, by stability = 936.3
Steps N = 3072, time step = 13.46 as
z at Ec = 0.4091
Amplitude loss at Ec = 9.32 %
Red shift at Ec = 4.39 meV (leading formula 4.67 meV)
Stability limit of step = 44.17 as
Growth of |P-P0| at 0.95 of limit = 1.00
Growth at 1.05 of limit (run stopped) = 108
--- 6-31G, real-time run, kick along chain ---
Fock builds counted = 12288
Largest signal error / largest signal = 1.8e-04
Strongest line: Casida 9.139 eV, real time 9.139 eV
Line width: real time 0.0990 eV, formula 0.0990 eV
--- aug-cc-pVTZ, Davidson products ---
10 roots: 42 products, 4.20 per root
20 roots: 70 products, 3.50 per root
30 roots: 100 products, 3.33 per root
Largest Davidson root error = 0.000 meV
--- crossover ---
k used = 3.33 products per root
6-31G: builds 4DN = 36864, crossover n* = 11059 roots
6-31G: occupied-virtual pairs of H4 = 12
H4 units needed for pairs > builds = 56
aug-cc-pVTZ: highest root = 219.4 eV
aug-cc-pVTZ: steps by stability = 4873.1, N = 4874
aug-cc-pVTZ: builds = 58488, n* = 17546 roots
aug-cc-pVTZ: occupied-virtual pairs of H4 = 178
OK
```
